# Variance inflation of Edwards-Wilkinson modes under explicit Euler integration

## 1. The situation

In a simple picture of a film grown by atomic layer deposition, material arriving at random places roughens the surface, and local rearrangement levels the bumps. A model of this assumed competition is the Edwards-Wilkinson equation for the height $h(\mathbf r,t)$, measured from the steadily rising mean surface:

$$\partial_t h=\nu\nabla^2h+\eta,\qquad \langle\eta(\mathbf r,t)\,\eta(\mathbf r',t')\rangle=2D\,\delta(\mathbf r-\mathbf r')\,\delta(t-t').$$

Here $\nu$ is the smoothing coefficient, $D$ the noise strength, and $\langle\eta\rangle=0$. The simplest way to simulate it is explicit Euler stepping on a grid. The time step must stay below a stability limit, or the surface blows up. Below the limit the simulated surface settles into a steady roughness, and the question is whether that roughness belongs to the equation or to the time step.

Lengths are in nm and times in deposition cycles.

## 2. Reduction to single modes

Take $N\times N$ square cells of side $a$ with periodic boundaries. The noise averaged over one cell and accumulated over a time $dt$ has variance $2D\,dt/a^2$, and different cells are independent. Define the unitary transform

$$h_{\mathbf k}=\frac1N\sum_{\mathbf r}h_{\mathbf r}\,e^{-i\mathbf k\cdot\mathbf r}.$$

The noise in a mode then has mean squared modulus

$$\frac1{N^2}\sum_{\mathbf r,\mathbf r'}e^{-i\mathbf k\cdot(\mathbf r-\mathbf r')}\,\frac{2D\,dt}{a^2}\,\delta_{\mathbf r\mathbf r'}=q\,dt,\qquad q=\frac{2D}{a^2},$$

because the double sum leaves $N^2$ equal terms. Every mode receives the same noise.

The nearest-neighbour Laplacian multiplies a plane wave by $[2\cos k_xa+2\cos k_ya-4]/a^2$. With $1-\cos\theta=2\sin^2(\theta/2)$, the damping rate is

$$g_{\mathbf k}=\frac{4\nu}{a^2}\left[\sin^2\frac{k_xa}2+\sin^2\frac{k_ya}2\right],\qquad g_{\max}=\frac{8\nu}{a^2}.$$

The maximum belongs to $k_xa=k_ya=\pi$, a mode that exists on the grid when $N$ is even, as assumed here. For long waves $g_{\mathbf k}$ becomes $\nu k^2$. The mode $\mathbf k=0$ has $g=0$; it is the mean height, which wanders without limit and is excluded. For all other modes $g>0$.

## 3. The continuous-time reference

Between times $0$ and $t$ the linear mode equation has the solution

$$h(t)=h(0)e^{-gt}+\int_0^te^{-g(t-s)}\,d\xi(s),$$

where $d\xi$ is the noise increment, with $\langle|d\xi|^2\rangle=q\,ds$. Increments at different times are uncorrelated, so the variance $V=\langle|h|^2\rangle$ is

$$V(t)=V(0)e^{-2gt}+q\int_0^te^{-2g(t-s)}ds=V(0)e^{-2gt}+\frac q{2g}\left(1-e^{-2gt}\right).$$

As $t\to\infty$ it tends to

$$S=\frac q{2g}.$$

This is the reference for everything below. It keeps the spatial grid and its damping rates fixed, so that the error of the time step is separated from the error of the grid.

## 4. The Euler map and its variance

Write $x=g\,dt$. Euler stepping evaluates the damping at the start of the step and adds the accumulated noise $\zeta_n$:

$$h_{n+1}=(1-x)h_n+\zeta_n,\qquad\langle|\zeta_n|^2\rangle=q\,dt.$$

The kick $\zeta_n$ has zero mean and is independent of $h_n$, which depends on earlier kicks alone. The cross term in $|h_{n+1}|^2$ therefore averages to zero, and

$$V_{n+1}=(1-x)^2V_n+q\,dt.$$

A stationary value $V_*$ must satisfy $V_*[1-(1-x)^2]=q\,dt$. Since $1-(1-x)^2=x(2-x)$ and $q\,dt=2gS\,dt=2xS$,

$$V_*=\frac{2xS}{x(2-x)}=\frac{S}{1-x/2}.$$

Subtracting the fixed-point equation from the recursion gives $V_{n+1}-V_*=(1-x)^2(V_n-V_*)$. From a flat start, $V_0=0$,

$$V_n=V_*\left[1-(1-x)^{2n}\right].$$

The stationary state is reached if and only if $|1-x|<1$, that is $0<x<2$. Throughout that range

$$\boxed{S_E=\frac{S}{1-g\,dt/2}>S.}$$

Stability guarantees that the variance settles; it does not guarantee that it settles at $S$.

The derivation used second moments alone, so the kicks need not be Gaussian. It did use linear damping, noise that does not depend on $h$, and kicks of variance $q\,dt$ that are independent from step to step.

**Special values of $x$.** For $x\ll1$ the relative error is $x/2$, first order in the step. At $x=1$ the old height is erased at each step, the variance is that of one kick, $q\,dt=2S$, and the inflation is 2. As $x\to2$ the inflation diverges. At $x=2$ the map is $h_{n+1}=-h_n+\zeta_n$ and the variance grows by $q\,dt$ per step. For $x>2$ it grows geometrically.

The formula can be checked without statistical error. Let each kick take one of two opposite values with equal probability, and follow all $2^{16}$ histories of 16 steps. At $x=1.6$ the variance over all histories is $5.00000\,S$, and the formula gives $1/(1-0.8)=5$.

## 5. Where the excess comes from

In the stationary state the kicks add $q\,dt$ per step and the damping removes $(2x-x^2)V$. The term $-x^2V$ makes the removal too weak, and $V$ must rise to restore the balance.

A comparison with the true evolution over one step shows two separate faults. By section 3, the true map has decay factor $e^{-x}$ and kick variance

$$\frac q{2g}\left(1-e^{-2x}\right)=S\left(1-e^{-2x}\right).$$

This is smaller than $q\,dt=2xS$, because noise that arrives early in the step is damped before the step ends. Now introduce the faults one at a time.

First keep the true decay but use the undamped kick. The stationary variance is $2xS/(1-e^{-2x})$, which is $S$ times

$$F_1=\frac{2x}{1-e^{-2x}}=1+x+\dots$$

Next replace the decay factor $e^{-x}$ by $1-x$. The denominator $1-e^{-2x}$ becomes $x(2-x)$, which multiplies the variance by

$$F_2=\frac{1-e^{-2x}}{x(2-x)}=1-\frac x2+\dots$$

The product is $F_1F_2=2/(2-x)=1/(1-x/2)$, as it must be.

For small $x$ the undamped kick raises the variance by the fraction $x$, the too rapid Euler decay lowers it by $x/2$, and half of the first error survives. The compensation holds while $F_2<1$, which means $(1-x)^2<e^{-2x}$, or $|1-x|<e^{-x}$. This is true for all $0<x\le1$, and beyond that up to $x=1.2785$. For larger $x$ the Euler map overshoots so far that its memory is too strong, and both faults inflate. At $x=1.6$ the factors are $3.336$ and $1.499$, with product $5.00$.

## 6. The excess in the spectrum, the roughness and the slope

Subtracting $S$ from $S_E$ gives

$$S_E-S=S\,\frac{x/2}{1-x/2}=\frac q{2g}\,\frac{g\,dt/2}{1-x/2}=\frac{q\,dt/4}{1-g\,dt/2}.$$

The damping rate has cancelled from the numerator. For long waves the excess is the same in every mode: a white floor of height $q\,dt/4$. True long-wave modes have a variance proportional to $1/g$ and stand far above it. The relative error is therefore concentrated in the short waves.

The transform is unitary, so the mean squared height per cell is

$$W^2=\frac1{N^2}\sum_{\mathbf k\ne0}\langle|h_{\mathbf k}|^2\rangle .$$

For the slope, take the difference between neighbouring cells divided by $a$. It multiplies a mode by a factor of squared modulus $|e^{ik_xa}-1|^2/a^2=(4/a^2)\sin^2(k_xa/2)$, and similarly for $y$. The two add to $g_{\mathbf k}/\nu$. In continuous time $g_{\mathbf k}S_{\mathbf k}=q/2$ for each mode, so

$$\langle|\nabla h|^2\rangle=\frac{q}{2\nu}\left(1-\frac1{N^2}\right).$$

Under Euler stepping each term gains its own inflation factor. The mean squared slope is thus multiplied by the plain average

$$R=\frac1{N^2-1}\sum_{\mathbf k\ne0}\frac1{1-g_{\mathbf k}dt/2}.$$

The same average fixes the roughness. Summing the excess over modes gives

$$W_E^2=W^2+\frac{q\,dt}4\left(1-\frac1{N^2}\right)R .$$

## 7. A worked film

Consider smooth amorphous alumina grown by thermal atomic layer deposition. Rough typical values are a growth $v=0.1$ nm per cycle and a density of 3 g/cm³. One AlO$_{1.5}$ unit has molar mass 50.98 g/mol and so occupies $\Omega=0.02822$ nm³.

Suppose the units land independently. In time $t$ a cell receives on average $va^2t/\Omega$ units, with a variance equal to that mean, and each unit lifts the cell by $\Omega/a^2$. The height variance is $(va^2t/\Omega)(\Omega/a^2)^2=\Omega vt/a^2$. Comparison with $2Dt/a^2$ gives

$$D=\tfrac12\Omega v=0.001411\ \text{nm}^4/\text{cycle}.$$

The smoothing coefficient $\nu=0.05$ nm²/cycle is a model choice that puts the roughness in the sub-nanometre range. The grid has $64\times64$ cells of $a=1$ nm. Then

$$q=0.002822\ \text{nm}^2/\text{cycle},\qquad g_{\max}=\frac{8(0.05)}{1^2}=0.4\ \text{per cycle}.$$

The stability limit is $2/g_{\max}=5$ cycles. The step $dt=4$ cycles respects it, with $g_{\max}dt=1.6$.

**Fastest mode.** The reference variance is $0.002822/0.8=0.00353$ nm². Euler gives $0.00353/0.2=0.0176$ nm², five times as much.

**Slowest mode.** The reference variance is 2.930 nm². The Euler excess is 0.002825 nm², close to the floor $q\,dt/4=0.002822$ nm² and about a thousandth of the reference.

**Slope.** The rms slope rises from 0.168 to 0.233, a ratio of 1.386. Hence $R=1.386^2=1.92$.

**Roughness.** The reference is $W=0.1416$ nm. With section 6, and neglecting $1/N^2$,

$$W_E^2\approx0.1416^2+0.002822\times1.92=0.02547\ \text{nm}^2,$$

so $W_E=0.1596$ nm. The roughness is 12.7 % too large relative to the continuous-time value on the same grid, while the slope is 39 % too large. A plausible value of $W$ is thus no evidence that the short waves are right.

**A finite film.** After 500 cycles from a flat start the film is 50 nm thick. The finite-time formulas give 0.132 nm in continuous time and 0.151 nm with Euler. A direct Euler simulation of 40 such surfaces with Gaussian noise gives 0.151 nm. For the modes with $g\,dt>1.4$ taken together, the simulated inflation is $3.95\pm0.05$ and the formula gives 4.02, a difference of 1.4 standard errors.

## 8. Choosing the step, or changing the scheme

To keep the inflation of every mode at or below a fraction $\epsilon$, require $1/(1-g_{\max}dt/2)\le1+\epsilon$. Rearranging,

$$g_{\max}dt\le\frac{2\epsilon}{1+\epsilon}.$$

For $\epsilon=0.05$ the step must not exceed $0.1/(1.05\times0.4)=0.238$ cycle, about a twentieth of the stability limit. If the roughness alone matters, the demand is milder. On the same grid, with all else fixed:

- $dt=2$ cycles: fastest-mode variance 67 % too large, $W$ 4.4 % too large.
- $dt=1$ cycle: 25 % and 1.9 %.
- $dt=0.238$ cycle: 5 % and 0.4 %.

The time correlations matter too. Multiplying the Euler map by $h_n^*$ and averaging gives a correlation $1-x$ between successive steps, whereas the true value is $e^{-x}$. At $x=1.6$ these are $-0.60$ and $+0.20$: the Euler mode tends to change sign at each step, although the true mode is positively correlated. Reducing the kick variance by the factor $1-x/2$ would restore $S$ but leave this correlation wrong.

**Implicit Euler** evaluates the damping at the end of the step, $(1+x)h_{n+1}=h_n+\zeta_n$. Stationarity requires $V[(1+x)^2-1]=2xS$, hence

$$V=\frac{2xS}{x(2+x)}=\frac S{1+x/2}.$$

It is stable for all $x>0$ but errs in the other direction; at $x=1.6$ the variance is $0.556\,S$.

**The trapezoidal rule** averages the damping over both ends, $(1+x/2)h_{n+1}=(1-x/2)h_n+\zeta_n$. Then

$$V\left[(1+x/2)^2-(1-x/2)^2\right]=2xV=2xS,$$

so $V=S$ for every $x>0$. Its step-to-step correlation is $(1-x/2)/(1+x/2)$, which is 0.11 at $x=1.6$ instead of 0.20. The stationary variance is right and the dynamics is still approximate.

**The true one-step map** of section 5, with decay $e^{-x}$ and kick variance $S(1-e^{-2x})$, gives both correctly for this linear equation. It is applied mode by mode in Fourier space.

## 9. The model beside a real film

An rms roughness of a few tenths of a nanometre is a rough typical scale for smooth amorphous alumina on a smooth substrate. The model's 0.14 nm is somewhat smaller. Since $\nu$ was chosen to give a sub-nanometre value, the comparison is no test of the model. Real films depart from its assumptions in several ways, and most can be sized with the same $D$ and $\nu$.

*Thickness.* The slowest mode approaches its final variance as $e^{-2gt}$, with $1/(2g)\approx1040$ cycles. After 500 cycles $W$ is therefore 0.132 nm, 7 % below its stationary value in this 64 nm box. Substrate roughness, left out here, would add to it. A 256 nm box gives 0.134 nm after the same time.

*Pulses.* Material arrives in pulses, not continuously. If each cycle of length $T$ delivers its noise at once, the variance just after a pulse is $V_+=qT/(1-e^{-2gT})$, and just before it is $V_+-qT$. The corresponding values of $W$ are 0.147 and 0.137 nm, within 4 % of the continuous result. The average of $V_+e^{-2gt}$ over a cycle is $V_+(1-e^{-2gT})/(2gT)=S$, so the continuous model gives the cycle-averaged variance.

*The grid.* Cells of 0.3 nm raise the stationary $W$ to 0.160 nm by admitting shorter waves. This 13 % shift is as large as the Euler error. Replacing the lattice damping by $\nu k^2$ on the original modes lowers $W$ to 0.134 nm. The absolute roughness thus depends on the smallest length retained and on how the shortest waves are damped. The stationary value also depends on the box, because $W^2$ grows as the logarithm of the box side: with 1 nm cells $W$ is 0.130, 0.142, 0.152 and 0.162 nm for boxes of 32, 64, 128 and 256 nm. The Euler excess in $W^2$ hardly changes with the box, so the 12.7 % error of section 7 becomes 14.9 % in the 32 nm box and 9.8 % in the 256 nm box, while the 39 % error of the slope stays.

*Growth along the local normal.* A surface advancing at speed $v$ along its normal rises at $v\sqrt{1+|\nabla h|^2}\approx v+\tfrac v2|\nabla h|^2$. Adding the last term to simulations of 500 cycles, with a step of 0.5 cycle and the same noise with and without it, changes $W$ by $0.10\pm0.01$ % and the mean growth by 0.5 %. Both numbers combine runs with the term added and runs with it subtracted. By the symmetry $h\to-h$ these have the same expected $W$ and opposite changes of mean growth, so combining them reduces the scatter of the change in $W$. Those runs took slopes across two cells, which multiplies each squared slope component by $\cos^2(k_ja/2)$ and weakens the short waves. The neighbour slope of section 7 gives $0.168^2/2=1.4$ % for the mean growth, and with neighbour slopes the change of $W$ is about 0.4 to 0.5 %. The term is therefore small on this 1 nm grid, but its size depends on the stencil and on the cell. The mean squared neighbour slope is close to $q/2\nu=D/(\nu a^2)$, so with 0.3 nm cells the rms slope is 0.56 and the change of mean growth is about 15 %.

*Noise strength.* Self-limiting surface reactions may spread material more evenly than independent landing does. If this only lowers $D$, with the noise still independent from cell to cell, all variances fall in proportion and the ratio $S_E/S$ is unchanged. Sharing of material between neighbouring cells would instead weaken the noise mainly in the short waves, and a single constant $D$ would no longer describe it. Each mode would then have its own $q_{\mathbf k}$, which cancels from $S_E/S$, so the inflation $1/(1-g\,dt/2)$ of each mode is unchanged. The short waves would weigh less in $W$, however: if a cell keeps 60 % of its kick and passes 10 % to each neighbour, the error of $W$ at $dt=4$ cycles falls from 12.7 % to 5.3 %.

The inflation is an error if the continuous-time equation is the intended model. If one cycle is itself modelled as the map $h\to(1-gT)h+\zeta$, then $S/(1-gT/2)$ is the correct variance of that different model. A step of four cycles has no such physical reading here. The remaining values are in the numerical output.

## Calculated quantities

```
growth per cycle: 0.10 nm; density: 3.0 g/cm3
AlO1.5 molar mass: 50.98 g/mol
volume per AlO1.5 unit: 0.02822 nm3
noise strength D: 0.001411 nm4/cycle
smoothing nu: 0.050 nm2/cycle
cell a: 1.0 nm; grid: 64 x 64; step dt: 4.0 cycles
mode noise rate q: 0.002822 nm2/cycle
rms kick per cell and step: 0.1062 nm
fastest damping g_max: 0.4000 per cycle
slowest damping g_min: 4.815e-04 per cycle
stability limit 2/g_max: 5.000 cycles
g_max dt: 1.6000
fastest mode, exact variance: 0.003527 nm2
fastest mode, Euler variance: 0.017636 nm2
inflation, formula: 5.00000; all paths: 5.00000
undamped-kick factor: 3.3360
wrong-decay factor: 1.4988
g dt where wrong-decay factor is 1: 1.2785
lag-one correlation, Euler: -0.6000
lag-one correlation, exact: 0.2019
lag-one correlation, trapezoidal: 0.1111
variance ratio, implicit Euler: 0.5556
variance ratio, trapezoidal: 1.0000
slowest mode, exact variance: 2.9301 nm2
slowest mode, Euler excess: 0.002825 nm2
white floor q dt/4: 0.002822 nm2
stationary W, exact: 0.1416 nm; Euler: 0.1596 nm
stationary W, Euler/exact: 1.1270
rms slope, exact: 0.1680; Euler: 0.2328
rms slope, Euler/exact: 1.3858
dt 4.000 cycles: top-mode ratio 5.0000, W ratio 1.1270
dt 2.000 cycles: top-mode ratio 1.6667, W ratio 1.0437
dt 1.000 cycles: top-mode ratio 1.2500, W ratio 1.0194
dt 0.238 cycles: top-mode ratio 1.0500, W ratio 1.0043
W after 500 cycles, exact: 0.1323 nm
W after 500 cycles, Euler: 0.1514 nm
same, Monte Carlo rms: 0.1512 nm
modes g dt > 1.4, inflation by formula: 4.018
same, Monte Carlo: 3.950 +- 0.049
pulsed deposition, W just after pulse: 0.1468 nm
pulsed deposition, W just before pulse: 0.1369 nm
stationary W with 0.300 nm cells: 0.1595 nm
stationary W with damping nu k^2: 0.1338 nm
W after 500 cycles, 256 nm box: 0.1336 nm
normal-growth term, change of W: 0.10 +- 0.01 %
normal-growth term, extra mean growth: 0.52 %
```
